# Angular grids for one-centre PAW energies: exactness and rotational invariance: a program that tests the result

```python
"""Angular quadrature for one-centre (PAW sphere) energies.

Results under test, for partial waves with l <= lmax:
 * a rule exact to polynomial degree 4*lmax integrates terms quadratic in the
   density exactly for every orientation; a rule of lower degree does not;
 * for a nonlinear energy with radially integrated density F(direction), the
   error eps(R) over random rotations R has mean zero and mean square
       sum_{l > D} a_l b_l / (4 pi),
   D   = exactness degree of the rule,
   a_l = sum_ij w_i w_j P_l(s_i . s_j)  (s_i directions, w_i weights, sum 4 pi),
   b_l = sum_m |F_lm|^2                 (spherical-harmonic power of F).
Internally lengths are in bohr and exchange-correlation energies in eV; the
Hartree energy, used only in ratios, is in hartree. Inputs are in angstrom.
"""
import itertools
import math
import numpy as np
from scipy import constants
from scipy.special import eval_legendre, gammainc
from scipy.spatial.transform import Rotation
from pyscf.dft import libxc

BOHR = constants.physical_constants["Bohr radius"][0]
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
LMAX = 2
DECAY_ANGSTROM, SPHERE_ANGSTROM = 0.30, 1.00
decay = DECAY_ANGSTROM * constants.angstrom / BOHR
sphere = SPHERE_ANGSTROM * constants.angstrom / BOHR


# ---------------------------------------------------------------- angular rules
def gauss_product(degree):
    n_theta, n_phi = degree // 2 + 1, degree + 1
    c, wc = np.polynomial.legendre.leggauss(n_theta)
    s = np.sqrt(1 - c**2)
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    dirs = np.stack([np.outer(s, np.cos(phi)), np.outer(s, np.sin(phi)),
                     np.outer(c, np.ones(n_phi))], axis=-1).reshape(-1, 3)
    return dirs, np.repeat(wc * 2 * np.pi / n_phi, n_phi)


def invariants(x, y, z):
    """Octahedral invariants on the sphere, ordered by degree up to 15."""
    i4 = x**4 + y**4 + z**4
    i6 = (x * y * z)**2
    return np.array([1 + 0 * i4, i4, i6, i4**2, i4 * i6, i4**3, i6**2,
                     i4**2 * i6])


def representative(kind, t):
    if kind == "vertex":
        return 1.0, 0.0, 0.0
    if kind == "edge":
        return math.sqrt(0.5), math.sqrt(0.5), 0.0
    if kind == "face":
        return (math.sqrt(1 / 3),) * 3
    if kind == "diagonal":
        return t, t, np.sqrt(1 - 2 * t * t)
    return t, np.sqrt(1 - t * t), 0.0          # kind "plane"


def lebedev(kinds, guess=()):
    """Solve the invariant moment equations by Newton iteration."""
    n_orbit, n_unknown = len(kinds), len(kinds) + len(guess)
    dirs, w = gauss_product(16)
    target = (invariants(*dirs.T) @ w / (4 * np.pi))[:n_unknown]

    def orbit_points(parameters):
        rest = iter(parameters)
        return [representative(k, next(rest) if k in ("diagonal", "plane")
                               else None) for k in kinds]

    def moments(parameters):
        return np.array([invariants(*p)[:n_unknown]
                         for p in orbit_points(parameters)]).T

    start = np.linalg.lstsq(moments(guess), target, rcond=None)[0]
    u = np.concatenate([start, np.array(guess, dtype=float)])

    def residual(v):
        return moments(v[n_orbit:]) @ v[:n_orbit] - target

    for _ in range(25):
        jac = np.array([np.imag(residual(u + 1e-30j * e)) / 1e-30
                        for e in np.eye(n_unknown)]).T
        u = u - np.linalg.solve(jac, residual(u))
    assert np.all(np.isfinite(u)) and np.all(u[:n_orbit] > 0)
    all_dirs, all_w = [], []
    for p, weight in zip(orbit_points(u[n_orbit:]), u[:n_orbit]):
        images = {}
        for perm in itertools.permutations(p):
            for sign in itertools.product((1, -1), repeat=3):
                q = tuple(float(a * b) for a, b in zip(perm, sign))
                images[tuple(round(a, 9) for a in q)] = q
        all_dirs += list(images.values())
        all_w += [4 * np.pi * weight / len(images)] * len(images)
    return np.array(all_dirs), np.array(all_w)


def exact_degree(rule):
    """Highest degree through which all monomials are integrated exactly."""
    dirs, w = rule

    def double_factorial(k):
        return math.prod(range(k, 0, -2))

    for degree in range(40):
        for a in range(degree + 1):
            for b in range(degree + 1 - a):
                c = degree - a - b
                exact = 0.0
                if a % 2 == b % 2 == c % 2 == 0:
                    exact = (4 * np.pi * double_factorial(a - 1)
                             * double_factorial(b - 1) * double_factorial(c - 1)
                             / double_factorial(degree + 1))
                value = w @ (dirs[:, 0]**a * dirs[:, 1]**b * dirs[:, 2]**c)
                if abs(value - exact) > 1e-10:
                    return degree - 1
    return 39


leb14 = lebedev(["vertex", "face"])
leb26 = lebedev(["vertex", "edge", "face"])
leb38 = lebedev(["vertex", "face", "plane"], (0.46,))
leb86 = lebedev(["vertex", "face", "diagonal", "diagonal", "plane"],
                (0.370, 0.694, 0.374))
assert exact_degree(leb26) == 7
print("lmax, needed degree | Lebedev points, degree | product points, degree")
for lm, leb, leb_degree in ((1, leb14, 5), (2, leb38, 9), (3, leb86, 15)):
    prod = gauss_product(4 * lm)
    d_leb, d_prod = exact_degree(leb), exact_degree(prod)
    assert d_leb == leb_degree >= 4 * lm and d_prod == 4 * lm
    assert len(prod[1]) == (2 * lm + 1) * (4 * lm + 1)
    print(f"  {lm}, {4*lm:2d} | {len(leb[1])}, {d_leb} | {len(prod[1])}, {d_prod}")

# Partial-wave products span degree 2*lmax, their products degree 4*lmax.
rng = np.random.default_rng(7)
probe = rng.normal(size=(300, 3))
probe /= np.linalg.norm(probe, axis=1)[:, None]
waves = np.array([probe[:, 0]**a * probe[:, 1]**b * probe[:, 2]**c
                  for a, b, c in itertools.product(range(LMAX + 1), repeat=3)
                  if a + b + c <= LMAX])


def pair_products(rows):
    i, j = np.triu_indices(len(rows))
    return rows[i] * rows[j]


densities = pair_products(waves)
rank_density = np.linalg.matrix_rank(densities)
rank_square = np.linalg.matrix_rank(pair_products(densities))
assert rank_density == (2 * LMAX + 1)**2
assert rank_square == (4 * LMAX + 1)**2
print(f"lmax=2: dimension of density space {rank_density}, of products "
      f"{rank_square}")


# ---------------------------------------------------------------- model density
def radial_grid(n):
    x, w = np.polynomial.legendre.leggauss(n)
    r = 0.5 * sphere * (x + 1)
    return r, 0.5 * sphere * w * r**2


RADIAL = radial_grid(20)
norm = [1 / math.sqrt(math.factorial(2*l + 2) * (decay / 2)**(2*l + 3))
        for l in range(3)]


def density_on_rays(dirs, radius):
    """Density and gradient; two electrons in s, two in (p_z + d_x2-y2)/sqrt2."""
    p = dirs[:, None, :] * radius[None, :, None]
    x, y, z = p[..., 0], p[..., 1], p[..., 2]
    envelope = np.exp(-radius / decay)[None, :]
    s_wave = norm[0] * math.sqrt(1 / (4 * np.pi)) * envelope
    cp = norm[1] * math.sqrt(3 / (8 * np.pi))
    cd = norm[2] * math.sqrt(15 / (32 * np.pi))
    hybrid = (cp * z + cd * (x**2 - y**2)) * envelope
    n = 2 * s_wave**2 + 2 * hybrid**2
    polynomial_gradient = np.stack([2*cd*x, -2*cd*y, cp + 0*z], axis=-1)
    grad = (4 * (hybrid * envelope)[..., None] * polynomial_gradient
            - 2 * n[..., None] * dirs[:, None, :] / decay)
    return n, grad


def ray_integrals(dirs, radial=RADIAL):
    """Radial integrals of n, n^2, |grad n|^2, LDA and PBE energy density."""
    radius, shell = radial
    n, grad = density_on_rays(dirs, radius)
    flat = n.ravel()
    rho = np.ascontiguousarray(np.vstack([flat, grad.reshape(-1, 3).T]))
    lda = libxc.eval_xc("LDA_X,LDA_C_PW", flat, spin=0, deriv=1)[0]
    pbe = libxc.eval_xc("GGA_X_PBE,GGA_C_PBE", rho, spin=0, deriv=1)[0]
    columns = [n, n**2, np.sum(grad**2, axis=-1),
               HARTREE_EV * n * np.reshape(lda, n.shape),
               HARTREE_EV * n * np.reshape(pbe, n.shape)]
    return np.stack([c @ shell for c in columns], axis=-1)


# Gradient against central differences along x, y and z at one fixed point.
here, h = np.array([0.5, -0.3, 0.4]), 1e-5


def density_at(p):
    r = np.linalg.norm(p)
    return density_on_rays((p / r)[None, :], np.array([r]))


difference = [(density_at(here + h*e)[0][0, 0] - density_at(here - h*e)[0][0, 0])
              / (2 * h) for e in np.eye(3)]
assert np.allclose(difference, density_at(here)[1][0, 0], rtol=1e-6, atol=1e-7)

FINE_DEGREE, LCUT = 120, 60
fine_dirs, fine_w = gauss_product(FINE_DEGREE)
fine_f = ray_integrals(fine_dirs)
reference = fine_w @ fine_f
charge = sum(f * gammainc(2*l + 3, 2 * sphere / decay)
             for l, f in ((0, 2), (1, 1), (2, 1)))
assert abs(reference[0] - charge) < 1e-9
check_dirs, check_w = gauss_product(40)
radial_change = (check_w @ ray_integrals(check_dirs, radial_grid(40))
                 - check_w @ ray_integrals(check_dirs))
assert np.all(np.abs(radial_change / reference) < 1e-5)
outer = density_on_rays(fine_dirs, np.array([sphere]))[0]
print(f"decay length {DECAY_ANGSTROM:.2f} angstrom, sphere radius "
      f"{SPHERE_ANGSTROM:.2f} angstrom")
print(f"electrons inside sphere: {reference[0]:.6f}")
print(f"max/min density on sphere surface: {outer.max()/outer.min():.2f}")
print(f"reference E_xc: LDA {reference[3]:.4f} eV, PBE {reference[4]:.4f} eV")


# ------------------------------------------------------- spectral error formula
def harmonic_power(values):
    """Power b_l of a function sampled on the fine product grid."""
    c, wc = np.polynomial.legendre.leggauss(FINE_DEGREE // 2 + 1)
    fm = np.fft.fft(values.reshape(len(c), -1), axis=1)
    fm *= 2 * np.pi / (FINE_DEGREE + 1)
    power = np.zeros(LCUT + 1)
    diagonal = np.full(len(c), math.sqrt(1 / (4 * np.pi)))
    for m in range(LCUT + 1):
        if m:
            diagonal = diagonal * math.sqrt((2*m + 1) / (2*m)) * np.sqrt(1 - c**2)
        previous, current = np.zeros(len(c)), diagonal
        for l in range(m, LCUT + 1):
            power[l] += (2 if m else 1) * abs(np.sum(wc * fm[:, m] * current))**2
            k = l + 1
            back = math.sqrt((l*l - m*m) / (4*l*l - 1)) if l > m else 0.0
            previous, current = current, (math.sqrt((4*k*k - 1) / (k*k - m*m))
                                          * (c * current - back * previous))
    return power


def rule_power(rule):
    """a_l from pair angles, by the Legendre recurrence."""
    dirs, w = rule
    t = np.clip(dirs @ dirs.T, -1, 1)
    previous, current = np.ones_like(t), t
    a = [w @ previous @ w, w @ current @ w]
    for l in range(1, LCUT):
        previous, current = current, ((2*l + 1) * t * current
                                      - l * previous) / (l + 1)
        a.append(w @ current @ w)
    return np.array(a)


b_power = [harmonic_power(fine_f[:, k]) for k in (3, 4)]
for k, b in zip((3, 4), b_power):
    variance = fine_w @ (fine_f[:, k] - reference[k] / (4 * np.pi))**2
    assert abs(b[1:].sum() / variance - 1) < 1e-6


def predicted_rms(rule, degree):
    a = rule_power(rule)
    return [math.sqrt(np.sum((a * b)[degree + 1:]) / (4 * np.pi))
            for b in b_power]


# ------------------------------------------------------------- direct rotations
quaternions = rng.normal(size=(800, 4))
rotations = Rotation.from_quat(quaternions).as_matrix()


def rotated_integrals(rule, matrices):
    dirs, w = rule
    result = []
    for first in range(0, len(matrices), 40):
        block = matrices[first:first + 40]
        turned = np.einsum("aij,kj->aki", block, dirs)
        f = ray_integrals(turned.reshape(-1, 3)).reshape(len(block), len(w), -1)
        result.append(np.einsum("k,akc->ac", w, f))
    return np.concatenate(result)


rules = (("Lebedev 26", leb26), ("Lebedev 38", leb38),
         ("product 45", gauss_product(8)), ("Lebedev 86", leb86))
print(f"random rotations: {len(rotations)}")
for name, rule in rules:
    degree = exact_degree(rule)
    error = rotated_integrals(rule, rotations) - reference
    quadratic = np.max(np.abs(error[:, 1:3] / reference[1:3]), axis=0)
    if degree >= 4 * LMAX:
        assert np.all(quadratic < 1e-11)
    else:
        assert np.all(quadratic > 1e-7)
    print(f"{name} (degree {degree}): max relative error n^2 {quadratic[0]:.1e}, "
          f"|grad n|^2 {quadratic[1]:.1e}")
    for label, k, rms in zip(("LDA", "PBE"), (3, 4), predicted_rms(rule, degree)):
        eps = error[:, k]
        mean_square = np.mean(eps**2)
        standard_error = np.std(eps**2) / math.sqrt(len(eps))
        # Five standard errors: the rotation average is a random sample.
        assert standard_error < 0.15 * mean_square
        assert abs(mean_square - rms**2) < 5 * standard_error
        assert abs(np.mean(eps)) < 5 * np.std(eps) / math.sqrt(len(eps))
        print(f"  {label} rms formula {1e3*rms:.4g}, sampled "
              f"{1e3*math.sqrt(mean_square):.4g}, range {1e3*np.ptp(eps):.4g} meV")

# Hartree energy: the same radial double sum for all angular rules.
source_dirs, source_w = gauss_product(12)
radius, shell = RADIAL
source_n = density_on_rays(source_dirs, radius)[0]
smaller = np.minimum.outer(radius, radius)
larger = np.maximum.outer(radius, radius)


def hartree(dirs, w):
    n = density_on_rays(dirs, radius)[0]
    cosine = np.clip(dirs @ source_dirs.T, -1, 1)
    v = sum((eval_legendre(l, cosine) * source_w) @ (source_n * shell)
            @ (smaller**l / larger**(l + 1)) for l in range(2 * LMAX + 1))
    return 0.5 * np.sum(w[:, None] * n * v * shell)


hartree_reference = hartree(source_dirs, source_w)
hartree_error = {}
for name, rule in rules[:2]:
    hartree_error[name] = max(abs(hartree(rule[0] @ m.T, rule[1])
                                  / hartree_reference - 1) for m in rotations[:40])
assert hartree_error["Lebedev 38"] < 1e-11
assert hartree_error["Lebedev 26"] > 1e-9
print("Hartree max relative angular error, 40 rotations: "
      + ", ".join(f"{k} {v:.1e}" for k, v in hartree_error.items()))

angles = np.array([0.0, 15.0, 30.0, 45.0])
rotation_vectors = np.outer(np.radians(angles), [0.0, 0.0, 1.0])
scan = rotated_integrals(leb38, Rotation.from_rotvec(rotation_vectors).as_matrix())
print("Lebedev 38, rotation about z: error in E_xc (meV)")
for angle, row in zip(angles, 1e3 * (scan - reference)):
    print(f"  {angle:4.0f} deg: LDA {row[3]:.4f}, PBE {row[4]:.4f}")

print("product grids: rms orientation error from formula (meV)")
series = []
for degree in (8, 12, 16, 20, 24):
    rule = gauss_product(degree)
    series.append(predicted_rms(rule, degree))
    print(f"  degree {degree}, {len(rule[1])} points: LDA "
          f"{1e3*series[-1][0]:.3g}, PBE {1e3*series[-1][1]:.3g}")
assert np.all(np.array(series[-1]) < 0.3 * np.array(series[0]))

print("all tests passed")
```

Running it gives:

```
lmax, needed degree | Lebedev points, degree | product points, degree
  1,  4 | 14, 5 | 15, 4
  2,  8 | 38, 9 | 45, 8
  3, 12 | 86, 15 | 91, 12
lmax=2: dimension of density space 25, of products 81
decay length 0.30 angstrom, sphere radius 1.00 angstrom
electrons inside sphere: 3.217837
max/min density on sphere surface: 14.25
reference E_xc: LDA -46.9797 eV, PBE -48.5802 eV
random rotations: 800
Lebedev 26 (degree 7): max relative error n^2 5.7e-03, |grad n|^2 6.0e-03
  LDA rms formula 78.35, sampled 76.67, range 366.2 meV
  PBE rms formula 55.8, sampled 54.52, range 279.6 meV
Lebedev 38 (degree 9): max relative error n^2 8.8e-16, |grad n|^2 1.4e-15
  LDA rms formula 14.6, sampled 14.68, range 104 meV
  PBE rms formula 6.073, sampled 6.061, range 48.58 meV
product 45 (degree 8): max relative error n^2 1.2e-15, |grad n|^2 2.0e-15
  LDA rms formula 10.72, sampled 10.56, range 66.27 meV
  PBE rms formula 4.481, sampled 4.431, range 26.56 meV
Lebedev 86 (degree 15): max relative error n^2 8.8e-16, |grad n|^2 1.7e-15
  LDA rms formula 0.5258, sampled 0.5317, range 3.151 meV
  PBE rms formula 0.6353, sampled 0.6283, range 3.307 meV
Hartree max relative angular error, 40 rotations: Lebedev 26 5.5e-04, Lebedev 38 6.7e-16
Lebedev 38, rotation about z: error in E_xc (meV)
     0 deg: LDA 60.3990, PBE -29.4703
    15 deg: LDA -28.9069, PBE 16.9035
    30 deg: LDA -23.2367, PBE 0.9969
    45 deg: LDA 16.2477, PBE 1.2769
product grids: rms orientation error from formula (meV)
  degree 8, 45 points: LDA 10.7, PBE 4.48
  degree 12, 91 points: LDA 1.55, PBE 1.77
  degree 16, 153 points: LDA 0.306, PBE 0.235
  degree 20, 231 points: LDA 0.0725, PBE 0.148
  degree 24, 325 points: LDA 0.0193, PBE 0.0576
all tests passed
```
